# The Energy Needed to Ionize a Tin Droplet to Sn10+: a program that tests the result

```python
# Result under test: ionizing every atom of a 30 micrometre tin droplet to
# Sn10+ costs W = N * (I_1 + ... + I_10), roughly 70 mJ.
# N: number of atoms; I_k: energy removing electron k; q: ion charge.
# Atomic energies: unrestricted Hartree-Fock (HF) with a scalar-relativistic
# pseudopotential, plus second-order perturbation theory (MP2) for correlation.
# W excludes thermal motion, electronic excitation of the ions, plasma
# attraction, cohesion and radiation.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from pyscf import gto, scf, mp

HARTREE_EV = const.value('Hartree energy in eV')
ALL_D = [0, 1, 2, 3, 4]  # xy, yz, z2, xz, x2-y2


def even_tempered(ratio, starts, counts):
    return [[l, [starts[l] * ratio**n, 1.0]]
            for l in range(len(starts)) for n in range(counts[l])]


def open_shells(q):
    """Occupied 4d, 5s and 5p components for spin up and spin down."""
    d_up = ALL_D if q < 10 else [0, 1, 3, 4]
    partial = {5: [0, 1, 3, 4], 6: [0, 1, 3], 7: [2, 4], 8: [2]}
    d_down = ALL_D if q <= 4 else partial.get(q, [])
    p_up = {0: [0, 1], 1: [2]}.get(q, [])
    return ((d_up, int(q <= 3), p_up), (d_down, int(q <= 2), []))


class TinBasis:
    """Integrals shared by all charge states in one basis."""

    def __init__(self, basis, all_electron=False):
        self.basis = basis
        self.ecp = {} if all_electron else {'Sn': 'def2-tzvpp'}
        self.core = (4, 3, 1) if all_electron else (1, 1, 0)
        self.mol = self.molecule(0)
        if all_electron:
            self.h = scf.UHF(self.mol).sfx2c1e().get_hcore()
        else:
            self.h = scf.hf.get_hcore(self.mol)
        self.eri = self.mol.intor('int2e', aosym='s8')
        self.blocks = {}
        self.orbitals = None

    def molecule(self, q):
        up, down = open_shells(q)
        spin = (len(up[0]) + up[1] + len(up[2])
                - len(down[0]) - down[1] - len(down[2]))
        return gto.M(atom='Sn 0 0 0', basis={'Sn': self.basis},
                     ecp=self.ecp, charge=q, spin=spin, verbose=0)

    def prepare_orbitals(self):
        """Orbitals of definite angular form in a neutral-atom field."""
        dm = np.asarray(scf.hf.init_guess_by_minao(self.mol))
        vj, vk = scf.hf.dot_eri_dm(self.eri, dm, hermi=1)
        fock = self.h + vj - 0.5 * vk
        overlap = self.mol.intor('int1e_ovlp')
        locations = self.mol.ao_loc_nr()
        for shell in range(self.mol.nbas):
            l = self.mol.bas_angular(shell)
            for component in range(2 * l + 1):
                self.blocks.setdefault((l, component), []).append(
                    locations[shell] + component)
        self.orbitals = {}
        for key, indices in self.blocks.items():
            sub = np.ix_(indices, indices)
            vectors = eigh(fock[sub], overlap[sub])[1]
            full = np.zeros((self.mol.nao, len(indices)))
            full[indices] = vectors
            self.orbitals[key] = full

    def guess(self, q):
        if self.orbitals is None:
            self.prepare_orbitals()
        densities = []
        for d_list, s_count, p_list in open_shells(q):
            density = np.zeros_like(self.h)
            for (l, component), vectors in self.orbitals.items():
                if l > 2:
                    continue
                extra = (s_count if l == 0 else
                         int(component in (p_list if l == 1 else d_list)))
                occupied = vectors[:, :self.core[l] + extra]
                density += occupied @ occupied.T
            densities.append(density)
        return np.array(densities)

    def solve(self, q, density=None):
        mf = scf.UHF(self.molecule(q))
        mf._eri = self.eri
        mf.get_hcore = lambda *args: self.h
        mf.conv_tol = 1e-7
        mf.max_cycle = 100
        if density is None:
            density = self.guess(q)
        else:
            extra = self.mol.nao - density.shape[-1]
            density = np.pad(density, ((0, 0), (0, extra), (0, extra)))
        mf.kernel(density)
        assert mf.converged, f'HF did not converge for charge {q}'
        return mf


def angular_momentum_squared(mf):
    """Expectation value of L^2 for a determinant of real orbitals."""
    operators = mf.mol.intor('int1e_cg_irxp', comp=3)
    total = 0.0
    for spin in range(2):
        occupied = mf.mo_coeff[spin][:, mf.mo_occ[spin] > 0]
        empty = mf.mo_coeff[spin][:, mf.mo_occ[spin] == 0]
        for operator in operators:
            total += np.sum(abs(empty.T @ operator @ occupied)**2)
    return total


# HF ladder and check of the expected ground terms.
ladder_functions = even_tempered(2.6, [0.04, 0.04, 0.13], [9, 9, 7])
ladder_basis = TinBasis(ladder_functions)
ions = [ladder_basis.solve(q) for q in range(11)]
term_L = [1, 1, 0, 0, 0, 2, 3, 3, 2, 0, 2]
L2_errors = [abs(angular_momentum_squared(ion) - L * (L + 1))
             for ion, L in zip(ions, term_L)]
assert max(L2_errors) < 0.15  # small mixing is allowed in unrestricted HF
energies = np.array([ion.e_tot for ion in ions]) * HARTREE_EV
steps = np.diff(energies)
assert np.all(np.diff(steps) > 0)
hf_sum = steps.sum()
end_densities = {q: np.asarray(ions[q].make_rdm1()) for q in (0, 10)}

# Denser radial basis for the HF total.
dense = TinBasis(even_tempered(2.2, [0.035, 0.035, 0.12], [11, 10, 9]))
dense_sum = (dense.solve(10).e_tot - dense.solve(0).e_tot) * HARTREE_EV
hf_shift = dense_sum - hf_sum
assert abs(hf_shift) < 2.0
del dense

# Correlation difference in two bases with higher angular functions.
correlation = []
for extra_functions in (
        [[3, [0.7, 1.0]], [3, [2.3, 1.0]]],
        [[3, [0.5, 1.0]], [3, [1.5, 1.0]], [3, [4.5, 1.0]],
         [4, [1.8, 1.0]]]):
    extended = TinBasis(ladder_functions + extra_functions)
    values = {}
    for q in (0, 10):
        mean_field = extended.solve(q, end_densities[q])
        values[q] = mp.UMP2(mean_field).kernel(with_t2=False)[0]
    correlation.append((values[10] - values[0]) * HARTREE_EV)
    del extended, mean_field
correlation_shift = correlation[1] - correlation[0]
assert correlation[1] > 0 and abs(correlation_shift) < 5.0
ionization_sum = hf_sum + correlation[1]

# Independent all-electron scalar-relativistic HF calculation.
ae_functions = even_tempered(3.0, [0.04, 0.04, 0.12], [17, 13, 8])
all_electron = TinBasis(ae_functions, all_electron=True)
ae_neutral = all_electron.solve(0)
ae_ion = all_electron.solve(10)
ae_sum = (ae_ion.e_tot - ae_neutral.e_tot) * HARTREE_EV
# One percent allows for the pseudopotential and the finite bases.
assert abs(ae_sum / hf_sum - 1) < 0.01

# Droplet inputs: density, temperature, cohesion and rate are rough values.
diameter = 30e-6
density = 7000.0
molar_mass = ladder_basis.mol.atom_mass_list(isotope_avg=True)[0] * 1e-3
volume = np.pi * diameter**3 / 6
disc_volume = quad(lambda z: np.pi * ((diameter / 2)**2 - z**2),
                   -diameter / 2, diameter / 2, epsabs=0)[0]
assert abs(disc_volume / volume - 1) < 1e-9
mass = density * volume
atoms = mass / molar_mass * const.N_A
droplet_mJ = atoms * ionization_sum * const.e * 1e3
assert 65 < droplet_mJ < 75
small_droplet_mJ = droplet_mJ * (27 / 30)**3
rate = 50e3
power_kW = droplet_mJ * 1e-3 * rate / 1e3

# Thermal energy, with the Maxwell average checked by quadrature.
temperature_eV = 30.0
numerator = quad(lambda x: x**1.5 * np.exp(-x), 0, np.inf)[0]
denominator = quad(lambda x: x**0.5 * np.exp(-x), 0, np.inf)[0]
assert abs(numerator / denominator - 1.5) < 1e-6
thermal_eV = 1.5 * 11 * temperature_eV

# Electrostatic energy of Sn10+ in a uniform neutralizing electron sphere.
wavelength = 10.6e-6
omega = 2 * np.pi * const.c / wavelength
electron_density = const.epsilon_0 * const.m_e * omega**2 / const.e**2
ion_charge = 10
radius = (3 * ion_charge / (4 * np.pi * electron_density))**(1 / 3)
attraction = -quad(lambda x: 3 * x**2 / x, 0, 1)[0]
repulsion = quad(lambda x: x**3 / x * 3 * x**2, 0, 1)[0]
assert abs(attraction + repulsion + 0.9) < 1e-10
plasma_eV = (-0.9 * ion_charge**2 * const.e
             / (4 * np.pi * const.epsilon_0 * radius))

# Upper-side spin-orbit estimate from the all-electron 4d orbital.
exponents = np.array([f[1][0] for f in ae_functions if f[0] == 2])
pair_sum = exponents[:, None] + exponents[None, :]
norm = np.sqrt(16 * (2 * exponents)**3.5 / (15 * np.sqrt(np.pi)))
inverse_cube = np.outer(norm, norm) / (2 * pair_sum**2)
last_occupied = np.where(ae_ion.mo_occ[0] > 0)[0][-1]
orbital = ae_ion.mo_coeff[0][:, last_occupied]
r_minus_3 = sum(
    orbital[all_electron.blocks[(2, m)]] @ inverse_cube
    @ orbital[all_electron.blocks[(2, m)]] for m in range(5))
zeta_eV = (const.fine_structure**2 / 2 * 50 * r_minus_3 * HARTREE_EV)
m_values = np.arange(-2, 3)
raising = np.zeros((5, 5))
for index, m in enumerate(m_values[:-1]):
    raising[index + 1, index] = np.sqrt(6 - m * (m + 1))
spin_raising = np.array([[0., 0.], [1., 0.]])
l_dot_s = (np.kron(np.diag(m_values), np.diag([-0.5, 0.5]))
           + 0.5 * (np.kron(raising, spin_raising.T)
                    + np.kron(raising.T, spin_raising)))
assert abs(np.linalg.eigvalsh(l_dot_s)[0] + 1.5) < 1e-12
spin_orbit_eV = 4 * 1.5 * zeta_eV
cohesion_eV = 3.0

print('Tin ionization steps, HF with scalar-relativistic pseudopotential')
for number, value in enumerate(steps, 1):
    print(f'I_{number}: {value:.2f} eV')
print(f'HF sum of ten steps: {hf_sum:.1f} eV')
print(f'Share of last five steps in HF sum: {100*steps[5:].sum()/hf_sum:.1f} %')
print(f'Ten times first HF step: {10*steps[0]:.1f} eV')
print(f'Largest error in L^2: {max(L2_errors):.4f} hbar^2')
print(f'HF sum shift in denser basis: {hf_shift:.3f} eV')
print(f'All-electron HF sum: {ae_sum:.1f} eV')
print(f'MP2 correction, smaller basis: {correlation[0]:.2f} eV')
print(f'MP2 correction, larger basis: {correlation[1]:.2f} eV')
print(f'MP2 basis shift: {correlation_shift:.2f} eV')
print(f'Ionization sum, HF plus MP2: {ionization_sum:.1f} eV per atom')
print(f'Droplet diameter: {diameter*1e6:.0f} um')
print(f'Rough liquid density: {density/1000:.1f} g/cm3')
print(f'Molar mass: {molar_mass*1e3:.2f} g/mol')
print(f'Droplet volume: {volume*1e18:.0f} um3')
print(f'Droplet mass: {mass*1e12:.1f} ng')
print(f'Number of atoms: {atoms:.3e}')
print(f'Droplet ionization energy: {droplet_mJ:.1f} mJ')
print(f'Ionization energy at 27 um diameter: {small_droplet_mJ:.1f} mJ')
print(f'Rough droplet rate: {rate/1e3:.0f} kHz')
print(f'Ionization power at this rate: {power_kW:.2f} kW')
print(f'Rough plasma temperature: {temperature_eV:.0f} eV')
print(f'Thermal energy: {thermal_eV:.0f} eV per atom')
print(f'Thermal / ionization energy: {thermal_eV/ionization_sum:.2f}')
print(f'Thermal energy of droplet: {atoms*thermal_eV*const.e*1e3:.1f} mJ')
print(f'Laser wavelength: {wavelength*1e6:.1f} um')
print(f'Critical electron density: {electron_density/1e6:.2e} cm^-3')
print(f'Ion-sphere radius: {radius*1e9:.2f} nm')
print(f'Plasma attraction energy, strong-coupling limit: {plasma_eV:.1f} eV per atom')
print(f'4d spin-orbit zeta, upper-side estimate: {zeta_eV:.2f} eV')
print(f'Sn10+ spin-orbit lowering, upper bound: {spin_orbit_eV:.1f} eV')
print(f'Rough cohesive energy: {cohesion_eV:.0f} eV per atom')
print('all tests passed')
```

Output:

```
Tin ionization steps, HF with scalar-relativistic pseudopotential
I_1: 6.85 eV
I_2: 13.74 eV
I_3: 28.46 eV
I_4: 39.22 eV
I_5: 75.70 eV
I_6: 93.74 eV
I_7: 114.15 eV
I_8: 135.46 eV
I_9: 155.96 eV
I_10: 186.87 eV
HF sum of ten steps: 850.2 eV
Share of last five steps in HF sum: 80.7 %
Ten times first HF step: 68.5 eV
Largest error in L^2: 0.0318 hbar^2
HF sum shift in denser basis: -0.898 eV
All-electron HF sum: 850.1 eV
MP2 correction, smaller basis: 9.45 eV
MP2 correction, larger basis: 11.65 eV
MP2 basis shift: 2.19 eV
Ionization sum, HF plus MP2: 861.8 eV per atom
Droplet diameter: 30 um
Rough liquid density: 7.0 g/cm3
Molar mass: 118.71 g/mol
Droplet volume: 14137 um3
Droplet mass: 99.0 ng
Number of atoms: 5.020e+14
Droplet ionization energy: 69.3 mJ
Ionization energy at 27 um diameter: 50.5 mJ
Rough droplet rate: 50 kHz
Ionization power at this rate: 3.47 kW
Rough plasma temperature: 30 eV
Thermal energy: 495 eV per atom
Thermal / ionization energy: 0.57
Thermal energy of droplet: 39.8 mJ
Laser wavelength: 10.6 um
Critical electron density: 9.92e+18 cm^-3
Ion-sphere radius: 6.22 nm
Plasma attraction energy, strong-coupling limit: -20.8 eV per atom
4d spin-orbit zeta, upper-side estimate: 0.72 eV
Sn10+ spin-orbit lowering, upper bound: 4.3 eV
Rough cohesive energy: 3 eV per atom
all tests passed
```
